# The exact density-functional basis of hybrids with Fock exchange: a program that tests the result

```python
# Exact generalized Kohn-Sham (GKS) scheme with exchange fraction alpha, two parallel-spin electrons.
# S[Phi] = <T + alpha W> on determinants (density matrix g), F_a[n] = min_{Phi->n} S, R = F - F_a.
# Under test: min_Phi {S + R[n_Phi] + v.n} gives the exact E0 and n0; v_R = dR/dn; and, with
# v_R -> 0 far away, eps_HOMO = -I for every alpha. Energies in eV, lengths in nm,
# n = electrons per site, h = one-body matrix, w = pair repulsion matrix.
import numpy as np
from numpy.linalg import eigh, solve, qr
from scipy import constants as sc, sparse
from scipy.sparse.linalg import eigsh
from scipy.optimize import minimize
from scipy.integrate import simpson

KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
rng = np.random.default_rng(1)
print(f"hbar^2/2m = {KIN:.7f} eV nm^2, e^2/(4 pi eps0) = {COUL:.6f} eV nm")

def pair_hamiltonian(h, w):
    N = len(h); i, j = np.triu_indices(N, 1); M = len(i); s = np.arange(M)
    P = sparse.csr_matrix((np.r_[np.ones(M), -np.ones(M)] / np.sqrt(2),
                           (np.r_[i * N + j, j * N + i], np.r_[s, s])), shape=(N * N, M))
    hs = sparse.csr_matrix(h); one = sparse.identity(N)
    H2 = sparse.kron(hs, one) + sparse.kron(one, hs) + sparse.diags(w.ravel())
    return (P.T @ H2 @ P).tocsc(), P

def fock(g, w):
    return np.diag(w @ np.diag(g)) - w * g

def w_energy(g, w):
    n = np.diag(g).real
    return 0.5 * n @ w @ n - 0.5 * np.sum(w * np.abs(g)**2)

def invert(h, w, alpha, n, u, g, tol):
    """Local potential u such that h + u + alpha*(Hartree - Fock) reproduces n self-consistently."""
    u = u.copy(); k = np.argmax(n)
    for outer in range(400):
        F = h + alpha * fock(g, w); last = np.inf
        for inner in range(60):
            eps, C = eigh(F + np.diag(u))
            m = (C[:, :2]**2).sum(1); r = np.log(n / m); err = abs(r).max()
            if inner > 0 and (err < 1e-9 or (err < 1e-6 and err > 0.5 * last)):
                break
            last = err
            chi = sum(2 * np.outer(C[:, i], C[:, i]) *
                      ((C[:, 2:] / (eps[i] - eps[2:])) @ C[:, 2:].T) for i in (0, 1))
            A = chi / m[:, None]; A[k] = 0.0; A[k, -1] = 1.0; r[k] = 0.0
            du = solve(A, r); u += du * min(1.0, 2.0 / max(np.ptp(du), 1e-300))
        gnew = C[:, :2] @ C[:, :2].T; change = abs(gnew - g).max(); g = gnew
        if change < tol:
            assert err < 1e-6
            return eps, C, u, g, err
    raise AssertionError("GKS inversion did not converge")

# ---------- A: four-site chain, R[n] built for arbitrary n, blind minimisation ----------
hop, w_nn = 1.0, 2.0
T4 = -hop * (np.eye(4, k=1) + np.eye(4, k=-1))
dist = abs(np.subtract.outer(np.arange(4), np.arange(4)))
w4 = np.where(dist > 0, w_nn / np.maximum(dist, 1), 0.0)
v4 = np.array([-0.5, 0.0, 0.5, 0.0])
TW = pair_hamiltonian(T4, w4)[0].toarray()
pi, pj = np.triu_indices(4, 1)
occ = np.zeros((6, 4)); occ[np.arange(6), pi] = 1; occ[np.arange(6), pj] = 1
E4, Y4 = eigh(TW + np.diag(occ @ v4)); n4 = occ.T @ Y4[:, 0]**2
print(f"A: hopping {hop} eV, w = {w_nn} eV/|i-j|, v = {v4} eV")
print(f"A exact: E0 = {E4[0]:.8f} eV, n0 = {np.round(n4, 6)}")

def interacting_F(n, vv):
    for it in range(80):
        E, Y = eigh(TW + np.diag(occ @ vv)); m = occ.T @ Y[:, 0]**2
        if abs(m - n).max() < 1e-11:
            return E[0] - vv @ n, vv
        B = occ.T @ (Y[:, [0]] * Y[:, 1:]); chi = 2 * (B / (E[0] - E[1:])) @ B.T
        dv = np.zeros(4); dv[:-1] = solve(chi[:-1, :-1], (n - m)[:-1])
        vv = vv + dv * min(1.0, 1.0 / max(np.ptp(dv), 1e-300))
    raise AssertionError("interacting inversion did not converge")

U0 = eigh(T4)[1]
for alpha in (0.0, 0.5, 1.0):
    st = dict(u=np.zeros(4), g=U0[:, :2] @ U0[:, :2].T, v=np.zeros(4))
    S = lambda g: np.sum(T4 * g.real) + alpha * w_energy(g, w4)
    def remainder(n):
        F, st["v"] = interacting_F(n, st["v"])
        st["eps"], st["C"], st["u"], st["g"], _ = invert(T4, w4, alpha, n, st["u"], st["g"], 1e-9)
        return F - (S(st["g"]) + st["u"] @ (np.diag(st["g"]) - n))
    def gamma(z):
        Q = qr(U0[:, :2] + U0[:, 2:] @ (0.3 * z.reshape(2, 2)))[0]
        return Q @ Q.T
    def e_gks(z):
        g = gamma(z); n = np.diag(g).copy()
        return S(g) + remainder(n) + v4 @ n
    start = e_gks(np.zeros(4))
    res = minimize(e_gks, np.zeros(4), method="BFGS", jac="3-point", options=dict(gtol=1e-7))
    nmin = np.diag(gamma(res.x))
    assert start - E4[0] > 1e-2
    assert abs(res.fun - E4[0]) < 1e-8 and abs(nmin - n4).max() < 1e-5
    d = np.array([1.0, -0.3, 0.5, -1.2]); step = 1e-4
    slope = (remainder(n4 + step * d) - remainder(n4 - step * d)) / (2 * step)
    R = remainder(n4); u, g, eps, C = st["u"], st["g"], st["eps"], st["C"]; vR = u - v4
    assert abs(slope - vR @ d) < 1e-5
    assert abs(eps[:2].sum() - alpha * w_energy(g, w4) - vR @ n4 + R - E4[0]) < 1e-7
    local = lambda g: S(g) + u @ np.diag(g).real
    gs = C[:, [0, 2]] @ C[:, [0, 2]].T; a, b = C[:, 1], C[:, 2]
    JK = a**2 @ w4 @ b**2 - (a * b) @ w4 @ (a * b)
    assert JK > 0 and abs(local(gs) - local(g) - (eps[2] - eps[1] - alpha * JK)) < 1e-7
    def complex_det(z):
        Q = qr((z[:8] + 1j * z[8:]).reshape(4, 2))[0]
        return local(Q @ Q.conj().T)
    best = min(minimize(complex_det, rng.normal(size=16), method="BFGS").fun for _ in range(8))
    assert abs(best - local(g)) < 1e-6
    print(f"A alpha={alpha:.2f}: start {start:.6f} eV, min {res.fun:.8f} eV, max|n-n0| {abs(nmin - n4).max():.1e}")
    print(f"   S = {S(g):.6f} eV, R = {R:.6f} eV, dR/dn.d = {slope:.6f} eV, v_R.d = {vR @ d:.6f} eV")

# ---------- B: one-dimensional atom on a grid ----------
Z, soft, L, N, W0, width = 2, 0.05, 0.9, 121, 20.0, 0.1
x = np.linspace(-L, L, N); dx = x[1] - x[0]; sep = np.subtract.outer(x, x)
Tm = KIN / dx**2 * (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1))
v = -Z * COUL / np.sqrt(x**2 + soft**2); h = Tm + np.diag(v)
e1, X = eigh(h); n_ion = X[:, 0]**2; window = x > 0.75 - 1e-9
print(f"B: Z = {Z}, a = {soft} nm, |x| <= {L} nm, {N} points, dx = {dx:.4f} nm")
print(f"B: Gaussian repulsion {W0} eV, width {width} nm; ion levels {e1[0]:.5f}, {e1[1]:.5f} eV")
alphas = np.array([1.0, 0.75, 0.5, 0.25, 0.0])
# Coulomb tolerance covers the x^-4 polarization term left at 0.75 nm; Gaussian one covers exponentially small terms and round-off
for name, w, tol in (("Coulomb", COUL / np.sqrt(sep**2 + soft**2), 3e-3),
                     ("Gaussian", W0 * np.exp(-sep**2 / (2 * width**2)), 1e-4)):
    H2, P = pair_hamiltonian(h, w)
    E, Y = eigsh(H2, k=2, sigma=e1[0] + e1[1], v0=rng.normal(size=H2.shape[0]))
    o = np.argsort(E); E0 = E[o[0]]; psi = (P @ Y[:, o[0]]).reshape(N, N)
    assert E[o[1]] - E0 > 0.5
    n0 = 2 * (psi**2).sum(1); n0 *= 2 / n0.sum(); I = e1[0] - E0; F = E0 - v @ n0
    d0 = np.sqrt(2) * psi @ X[:, 0]
    assert abs(h @ d0 + I * d0 + np.sqrt(2) * (w * psi) @ X[:, 0]).max() < 1e-8
    assert abs(n0 / np.maximum(d0**2, 1e-300) - 1)[window].max() < 1e-3
    eloc = (h @ np.sqrt(n0)) / np.sqrt(n0) + w @ n_ion
    assert abs(eloc + I)[window].max() < tol
    print(f"== {name}: E0 = {E0:.5f} eV, F = {F:.5f} eV, I = {I:.5f} eV = {I * sc.e:.5e} J")
    print(f"   kappa = {np.sqrt(I / KIN):.4f} 1/nm, E0 - E(excited ion) = {E0 - e1[1]:.5f} eV")
    print(f"   edge: n0 = {n0[-1] / dx:.2e} 1/nm, n0/d0^2 - 1 = {n0[-1] / d0[-1]**2 - 1:.1e}, tail energy {eloc[-1]:.5f} eV")
    g = X[:, :2] @ X[:, :2].T
    for it in range(500):
        eh, Ch = eigh(h + fock(g, w)); gn = Ch[:, :2] @ Ch[:, :2].T
        change = abs(gn - g).max(); g = 0.2 * g + 0.8 * gn
        if change < 1e-10:
            break
    assert change < 1e-10
    EHF = np.sum(h * g) + w_energy(g, w); dn = abs(np.diag(g) - n0).sum()
    assert EHF > E0 and dn > 1e-4
    print(f"   HF: E0-E_HF = {E0 - EHF:.5f} eV, eps_H = {eh[1]:.5f} eV, eps_H+I = {eh[1] + I:.5f} eV, int|n-n0| = {dn:.2e}")
    u = np.zeros(N); rows = []
    for alpha in alphas:
        eps, C, u, g, err = invert(h, w, alpha, n0, u, g, 1e-12)
        tail = w @ n_ion - alpha * (w @ C[:, 0]**2)
        shift = tail[-1] - u[-1]; vR = u + shift; eps = eps + shift
        assert abs(eps[1] + I) < tol
        assert abs(eps[1] + tail - vR + I)[window].max() < tol
        assert abs(n0[window] / C[window, 1]**2 - 1).max() < 1e-3
        rows.append((np.sum(Tm * g), w_energy(g, w), eps[0], eps[1], eps[2]))
        line = (f"   a={alpha:.2f}: eps_1 {eps[0]:.4f}, eps_H {eps[1]:.5f}, eps_L {eps[2]:.4f}, "
                f"eps_H+I {eps[1] + I:.1e} eV, max|ln n/n0| {err:.0e}")
        print(line)
        if name == "Coulomb":
            k = np.argmin(abs(x - 0.6)); law = (1 - alpha) * COUL / x[k]
            assert abs(vR[k] - law) < 0.04
            print(f"      v_R(0.6 nm) = {vR[k]:.4f} eV, (1-a) e^2/(4 pi eps0 x) = {law:.4f} eV")
            if alpha == 1.0:
                k = np.argmin(abs(x - 0.75)); ratio = C[k, 0] / C[k, 1]
                pred = alpha * (w @ (C[:, 0] * C[:, 1]))[k] / (eps[1] - eps[0])
                assert abs(ratio / pred - 1) < 0.35   # leading order; gradient terms are O(1/x)
                print(f"      |phi1/phiH|(0.75 nm) = {abs(ratio):.3e}, leading-order law {abs(pred):.3e}")
        u = u + 0.125 * (w @ n0)
    Ta, Wa, e_core, e_homo, e_lumo = np.array(rows).T
    Fa = Ta + alphas * Wa; Ra = F - Fa; Delta = Ta[-1] + alphas * Wa[-1] - Fa
    integral = simpson(Wa[::-1], x=alphas[::-1])
    assert abs(Fa[0] - Fa[-1] - integral) < 2e-5
    assert np.all(Delta[:-1] > 0) and Delta[0] > 1e-5 and np.all(Ta[:-1] > Ta[-1])
    assert Ra[0] < E0 - EHF + 1e-8
    assert np.ptp(e_core) > 0.3 and e_lumo[0] - e_lumo[-1] > 0.5
    if name == "Gaussian":
        assert abs(eh[1] + I) > 10 * tol
    for a_, t_, w_, r_, d_ in zip(alphas, Ta, Wa, Ra, Delta):
        print(f"   a={a_:.2f}: T {t_:.5f}, W {w_:.5f}, R {r_:.5f}, Delta {d_:.6f} eV")
    print(f"   E_c = {F - Ta[-1] - Wa[-1]:.5f} eV, F_1-F_0 = {Fa[0] - Fa[-1]:.6f} eV, int W da = {integral:.6f} eV")
print("all assertions hold")
```

Output:

```
hbar^2/2m = 0.0380998 eV nm^2, e^2/(4 pi eps0) = 1.439965 eV nm
A: hopping 1.0 eV, w = 2.0 eV/|i-j|, v = [-0.5  0.   0.5  0. ] eV
A exact: E0 = -1.25512109 eV, n0 = [0.708711 0.307165 0.313578 0.670546]
A alpha=0.00: start -1.025925 eV, min -1.25512109 eV, max|n-n0| 5.4e-09
   S = -2.032089 eV, R = 0.974534 eV, dR/dn.d = 0.290715 eV, v_R.d = 0.290715 eV
A alpha=0.50: start -1.022290 eV, min -1.25512109 eV, max|n-n0| 5.1e-09
   S = -1.539796 eV, R = 0.482242 eV, dR/dn.d = 0.157978 eV, v_R.d = 0.157979 eV
A alpha=1.00: start -1.012600 eV, min -1.25512109 eV, max|n-n0| 3.6e-08
   S = -1.051697 eV, R = -0.005858 eV, dR/dn.d = 0.000491 eV, v_R.d = 0.000491 eV
B: Z = 2, a = 0.05 nm, |x| <= 0.9 nm, 121 points, dx = 0.0150 nm
B: Gaussian repulsion 20.0 eV, width 0.1 nm; ion levels -42.46492, -21.79572 eV
== Coulomb: E0 = -51.78273 eV, F = 22.30205 eV, I = 9.31781 eV = 1.49288e-18 J
   kappa = 15.6385 1/nm, E0 - E(excited ion) = -29.98701 eV
   edge: n0 = 1.21e-09 1/nm, n0/d0^2 - 1 = 2.1e-05, tail energy -9.31757 eV
   HF: E0-E_HF = -0.12039 eV, eps_H = -9.44420 eV, eps_H+I = -0.12639 eV, int|n-n0| = 1.44e-02
   a=1.00: eps_1 -30.3217, eps_H -9.31789, eps_L 0.7223, eps_H+I -7.8e-05 eV, max|ln n/n0| 2e-12
      v_R(0.6 nm) = -0.0040 eV, (1-a) e^2/(4 pi eps0 x) = 0.0000 eV
      |phi1/phiH|(0.75 nm) = 7.276e-03, leading-order law 5.922e-03
   a=0.75: eps_1 -29.0699, eps_H -9.31775, eps_L -0.2813, eps_H+I 5.8e-05 eV, max|ln n/n0| 3e-12
      v_R(0.6 nm) = 0.5975 eV, (1-a) e^2/(4 pi eps0 x) = 0.6000 eV
   a=0.50: eps_1 -27.8065, eps_H -9.31765, eps_L -1.5385, eps_H+I 1.6e-04 eV, max|ln n/n0| 3e-12
      v_R(0.6 nm) = 1.1991 eV, (1-a) e^2/(4 pi eps0 x) = 1.2000 eV
   a=0.25: eps_1 -26.5310, eps_H -9.31759, eps_L -2.9856, eps_H+I 2.2e-04 eV, max|ln n/n0| 8e-13
      v_R(0.6 nm) = 1.8007 eV, (1-a) e^2/(4 pi eps0 x) = 1.8000 eV
   a=0.00: eps_1 -25.2428, eps_H -9.31757, eps_L -4.5437, eps_H+I 2.4e-04 eV, max|ln n/n0| 4e-12
      v_R(0.6 nm) = 2.4024 eV, (1-a) e^2/(4 pi eps0 x) = 2.3999 eV
   a=1.00: T 10.74180, W 11.68145, R -0.12119, Delta 0.019919 eV
   a=0.75: T 10.73472, W 11.68956, R 2.80017, Delta 0.011548 eV
   a=0.50: T 10.72919, W 11.69842, R 5.72365, Delta 0.005297 eV
   a=0.25: T 10.72556, W 11.70816, R 8.64945, Delta 0.001369 eV
   a=0.00: T 10.72424, W 11.71893, R 11.57782, Delta 0.000000 eV
   E_c = -0.14111 eV, F_1-F_0 = 11.699006 eV, int W da = 11.699007 eV
== Gaussian: E0 = -54.33126 eV, F = 17.77889 eV, I = 11.86634 eV = 1.90120e-18 J
   kappa = 17.6481 1/nm, E0 - E(excited ion) = -32.53554 eV
   edge: n0 = 2.62e-09 1/nm, n0/d0^2 - 1 = 1.7e-09, tail energy -11.86634 eV
   HF: E0-E_HF = -0.15673 eV, eps_H = -12.05278 eV, eps_H+I = -0.18644 eV, int|n-n0| = 3.79e-02
   a=1.00: eps_1 -33.2294, eps_H -11.86634, eps_L -6.1783, eps_H+I 1.3e-08 eV, max|ln n/n0| 3e-13
   a=0.75: eps_1 -31.6924, eps_H -11.86634, eps_L -6.6416, eps_H+I 3.6e-08 eV, max|ln n/n0| 2e-12
   a=0.50: eps_1 -30.1325, eps_H -11.86634, eps_L -7.1513, eps_H+I 6.5e-08 eV, max|ln n/n0| 2e-12
   a=0.25: eps_1 -28.5483, eps_H -11.86634, eps_L -7.6978, eps_H+I 9.5e-08 eV, max|ln n/n0| 5e-12
   a=0.00: eps_1 -26.9387, eps_H -11.86634, eps_L -8.2709, eps_H+I 1.0e-07 eV, max|ln n/n0| 7e-12
   a=1.00: T 9.54167, W 8.39843, R -0.16121, Delta 0.042702 eV
   a=0.75: T 9.52711, W 8.41511, R 1.94045, Delta 0.024906 eV
   a=0.50: T 9.51558, W 8.43362, R 4.04650, Delta 0.011502 eV
   a=0.25: T 9.50786, W 8.45436, R 6.15745, Delta 0.002995 eV
   a=0.00: T 9.50499, W 8.47781, R 8.27390, Delta 0.000000 eV
   E_c = -0.20391 eV, F_1-F_0 = 8.435112 eV, int W da = 8.435113 eV
all assertions hold
```
